# Mesh errors of point singularities and the convergence of exact exchange

In a model crystal treated below, the exchange energy of an occupied orbital, evaluated on a $24\times24\times24$ reciprocal mesh, is wrong by $2.0\times10^{-2}$ hartree. The exchange energy of the empty orbital at the same wave vector, on the same mesh and with the same Coulomb interaction, is wrong by $9.3\times10^{-7}$ hartree. The two integrands differ in how they behave at a single point, and the degree of that behaviour fixes the power of the mesh size in the error.

## Statement and common preparation

Let $L$ be a lattice in $d$ dimensions with cell volume $V$, and let the mesh be $hL$. A prime on a sum means that the origin is omitted. The quadrature error of a function $f$ is

$$E_h[f]=Vh^d\sum_{x\in L}{}'f(hx)-\int f(q)\,d^dq .$$

Assume that $f$ is smooth for $q\ne0$, that it and its derivatives decay rapidly, and that near the origin $f\sim\sum_j g_j$. Here $g_j$ is smooth off the origin and homogeneous, $g_j(\lambda q)=\lambda^{\gamma_j}g_j(q)$ for $\lambda>0$, with increasing degrees $\gamma_j>-d$ that tend to infinity. The expansion may be differentiated term by term. Then

$$E_h[f]\sim\sum_j C[g_j]\,h^{d+\gamma_j},\qquad C[g]=V\sum_{x\in L}{}'g(x)|x|^{-s}\Big|_{s=0}, \tag{1}$$

where the sum converges for large $\mathrm{Re}\,s$ and is continued analytically to $s=0$. With $N_k$ mesh points per reciprocal cell, $h\propto N_k^{-1/d}$. A singularity of degree $\gamma$ therefore gives an error $N_k^{-(d+\gamma)/d}$, provided that $C[g]\neq0$.

A periodic integrand is covered too. Multiply it by a smooth, compactly supported $w(q)$ whose translates by reciprocal vectors add up to one, with $w=1$ near the origin and $w=0$ near the other singular points. Neither the integral nor the mesh sum per cell changes.

Both derivations use Poisson summation. For a smooth, rapidly decaying $\psi$,

$$Vh^d\sum_{x\in L}\psi(hx)=\sum_{k\in L^*}\hat\psi(k/h)=\int\psi\,d^dq+O(h^\infty), \tag{2}$$

with $\hat\psi(k)=\int\psi\,e^{-ik\cdot q}d^dq$ and $L^*$ the reciprocal lattice, factors $2\pi$ included. The symbol $O(h^\infty)$ means smaller than any power of $h$.

It suffices to treat one term. Let $\chi$ be a smooth radial cutoff, equal to 1 near the origin and 0 far away, and write $f=\chi\sum_{j<J}g_j+r$. Near the origin the $n$th derivatives of $r$ are $O(|q|^{\gamma_J-n})$. Take $\gamma_J>0$, so that $r(0)=0$ and omitting the origin costs nothing. For an integer $m$ with $d<m<d+\gamma_J$, the derivatives of $r$ up to order $m$ are integrable. Integrating by parts $m$ times gives $\hat r(k)=O(|k|^{-m})$; the surface terms on a small sphere of radius $\epsilon$ are at most of order $\epsilon^{d+\gamma_J-m}$ and vanish. The sum over $k\ne0$ in (2) converges because $m>d$, so $E_h[r]=O(h^m)$. Since $J$, and with it $m$, can be made as large as desired, (1) follows once it is known that

$$E_h[\chi g]=C[g]h^{d+\gamma}+O(h^\infty). \tag{3}$$

## First derivation: change the mesh spacing

Put $I=\int\chi g\,d^dq$ and divide the error by its expected power. Since $g(hx)=h^\gamma g(x)$,

$$D(h)=\frac{E_h[\chi g]}{h^{d+\gamma}}=V\sum{}'\chi(hx)g(x)-h^{-d-\gamma}I .$$

Let $\psi(q)=(q\cdot\nabla\chi)\,g$. It is smooth everywhere, because $\nabla\chi$ vanishes near the origin. Differentiation gives

$$h\frac{dD}{dh}=h^{-\gamma}V\sum_x\psi(hx)+(d+\gamma)h^{-d-\gamma}I .$$

By (2), the first term is $h^{-d-\gamma}[\int\psi+O(h^\infty)]$. To find $\int\psi$, use $q\cdot\nabla g=\gamma g$:

$$\nabla\cdot(q\,\chi g)=d\,\chi g+(q\cdot\nabla\chi)g+\chi\,q\cdot\nabla g=(d+\gamma)\chi g+\psi .$$

Integrate outside a sphere of radius $\epsilon$. The surface term is of order $\epsilon^{d+\gamma}$ and vanishes because $\gamma>-d$. Hence

$$\int\psi\,d^dq=-(d+\gamma)I,\qquad h\frac{dD}{dh}=O(h^\infty). \tag{4}$$

Integrating from zero to $h$ shows that $D(h)=C+O(h^\infty)$ with a constant $C$. This already proves the power law.

To identify $C$, replace $g$ by $g_s=g|q|^{-s}$, of degree $\gamma-s$. Define the integral for all $s\ne d+\gamma$ by the first relation in (4),

$$I_s=-\frac{1}{d+\gamma-s}\int(q\cdot\nabla\chi)g_s\,d^dq .$$

The cancellation in $h\,dD_s/dh$ persists, uniformly for $s$ in compact sets, so the limit $C_s$ is analytic in $s$ away from $d+\gamma$. For $\mathrm{Re}\,s>d+\gamma$ the term $h^{s-d-\gamma}I_s$ tends to zero with $h$, while the sum tends to $V\sum'g_s(x)$. Thus $C_s$ is the continued lattice sum, and $C=C_0$ is the constant in (1).

## Second derivation: move a contour

Now let $f=g(q)\varphi(|q|)$, where $\varphi(r)$ is smooth, rapidly decreasing and even in $r$, with $\varphi(r)\sim\sum_j\varphi_{2j}r^{2j}$ at small $r$. Its Mellin transform and the inverse are

$$M(s)=\int_0^\infty\varphi(r)r^{s-1}dr,\qquad \varphi(r)=\frac1{2\pi i}\int_{c-i\infty}^{c+i\infty}M(s)r^{-s}ds,\quad c>0 .$$

Integrating by parts $n$ times gives

$$M(s)=\frac{(-1)^n}{s(s+1)\cdots(s+n-1)}\int_0^\infty\varphi^{(n)}(r)r^{s+n-1}dr .$$

This continues $M$ to $\mathrm{Re}\,s>-n$ and shows that it decays faster than any power along vertical lines. Its poles are at $s=-2j$ with residues $\varphi_{2j}$; the odd ones are absent because $\varphi$ is even.

The lattice factor is $\mathcal Z(s)=V\sum'g(x)|x|^{-s}$. To continue it, choose a radial cutoff $\eta$ that is 1 near the origin and 0 at all nonzero lattice points, and apply Poisson summation to $G_s=(1-\eta)g|x|^{-s}$. With $A=\int g\,d\Omega$ over the unit sphere, the $k=0$ term is, for $\mathrm{Re}\,s>d+\gamma$,

$$A\int_0^\infty(1-\eta)r^{d+\gamma-s-1}dr=\frac{A}{s-d-\gamma}\int_0^\infty(-\eta')r^{d+\gamma-s}dr .$$

The right side continues to all $s$, with one possible pole, at $s=d+\gamma$, of residue $A$. For $k\neq0$, integrate by parts with the Laplacian:

$$\hat G_s(k)=|k|^{-2m}\int e^{-ik\cdot x}(-\nabla^2)^mG_s\,d^dx .$$

The integrand is bounded by a constant times $(1+|s|)^{2m}|x|^{\gamma-\mathrm{Re}\,s-2m}$ at large $|x|$. Taking $m$ large continues the sum as far left as desired, with at most polynomial growth in $|s|$ along vertical lines.

Insert the inverse transform into the mesh sum, with $c>d+\gamma$ so that sum and integral may be exchanged:

$$Vh^d\sum{}'f(hx)=\frac1{2\pi i}\int_{c-i\infty}^{c+i\infty}M(s)\,h^{d+\gamma-s}\mathcal Z(s)\,ds .$$

Move the line to the left; the decay of $M$ beats the growth of $\mathcal Z$. The pole at $s=d+\gamma$ contributes $A\,M(d+\gamma)=\int f$, the integral itself. The poles of $M$ contribute

$$E_h[f]\sim\sum_{j\ge0}\varphi_{2j}\,\mathcal Z(-2j)\,h^{d+\gamma+2j}. \tag{5}$$

Since $\mathcal Z(-2j)=C[g|q|^{2j}]$, this is (1) for such products. For $\varphi=\chi$ only $j=0$ survives, which is (3).

## What the two derivations assume

Both are written for a uniform mesh containing the singular point, and both need smoothness elsewhere and $\gamma>-d$. If the mesh is displaced by a fixed fraction of its spacing, the constant becomes a displaced lattice sum. The power stays the same unless that sum vanishes, as it does for $g=1$ and, at special displacements, for $1/q^2$ on the cubic mesh. The first approach uses only real integration by parts and Poisson summation to establish the power. Analytic continuation enters when the constant is to be named. The second needs a radial factor and control of two functions along vertical lines; in return the constant and the corrections from that factor appear together. The general function reaches either argument through the same cutoff decomposition.

When $A\ne0$, the limit $\gamma\to-d$ fails in both for the same reason. In the first, the factor $d+\gamma$ in (4) no longer determines $I$. In the second, the pole that supplies the integral meets the pole that supplies the error. The integral itself then diverges logarithmically.

A logarithm changes the law. If $\varphi=\ln r$ near zero, $M$ has the double pole $-1/s^2$, and its residue gives

$$E_h\big[g\ln|q|\big]\simeq h^{d+\gamma}\left[C[g]\ln h-\mathcal Z'(0)\right]. \tag{6}$$

## When the constant vanishes, and how to compute it

For $g=1$, the full sum in (2) has no power-law error, so omitting the origin leaves $C[1]=-V$. For a homogeneous polynomial of positive degree the omitted value is zero, hence $C=0$. For odd $g$ the points $x$ and $-x$ cancel. On a cubic mesh, reflections remove $C[q_xq_y/q^2]$, and the three equal diagonal terms add to $C[1]$, so

$$C[q_iq_j/q^2]=-\tfrac13\delta_{ij}\qquad(V=1). \tag{7}$$

This isotropy belongs to the cubic mesh. For a tetragonal mesh with axial spacing 1.5 times the other two, direct summation of $q_z^2e^{-q^2}/q^2$, less its integral $\pi^{3/2}/3$, gives $C/V=-0.857$ instead of $-1/3$.

For $L=\mathbb Z^d$, consider $g=K(x)|x|^{\gamma-\ell}$ with $K=1$, $\ell=0$, or with the harmonic polynomial $K=K_4=\sum_ix_i^4-\frac35|x|^4$, $\ell=4$, $d=3$. Put $\nu=(\ell-\gamma)/2$. For large $\mathrm{Re}\,\nu$,

$$\pi^{-\nu}\Gamma(\nu)\,C[g]=\int_0^\infty t^{\nu-1}\sum{}'K(n)e^{-\pi tn^2}dt .$$

Split at $t=1$ and replace $t$ by $1/t$ in the lower part. Completing the square in the Fourier integral and using the mean-value property of harmonic polynomials gives

$$\sum_nK(n)e^{-\pi n^2/t}=t^{d/2+\ell}\sum_nK(n)e^{-\pi tn^2},$$

because $(-i)^\ell=1$. For $\ell=0$ the two $n=0$ terms integrate to $-1/\nu-1/(d/2-\nu)$. With $G(\nu,z)=\int_1^\infty t^{\nu-1}e^{-zt}dt$,

$$C[g]=\frac{\pi^\nu}{\Gamma(\nu)}\Big\{\sum{}'K(n)\big[G(\nu,\pi n^2)+G(\tfrac d2+\ell-\nu,\pi n^2)\big]-\delta_{\ell0}\Big(\frac1\nu+\frac1{d/2-\nu}\Big)\Big\}.$$

Summing a few shells gives $Z_2=C[1/|q|]=-3.900265$ on the square mesh, $Z_3=C[1/q^2]=-8.913633$ on the cubic mesh, and $Z_4=C[K_4/q^2]=0.451103$.

## One charge repeated in one, two or three directions

Take a normalized Gaussian charge with Fourier transform $e^{-\sigma^2Q^2/2}$, in Hartree atomic units. Its exchange energy for one doubly occupied orbital is

$$-\int\frac{d^3Q}{(2\pi)^3}\frac{4\pi}{Q^2}e^{-\sigma^2Q^2}=-\frac{2}{\pi}\int_0^\infty e^{-\sigma^2Q^2}dQ=-\frac1{\sigma\sqrt\pi}.$$

Repeating the charge without orbital overlap does not change this value. It changes which momentum components are put on a mesh. Integrating out the others gives the kernels

$$f_1=E_1(\sigma^2q^2),\qquad f_2=\frac{2\pi}{q}\operatorname{erfc}(\sigma q),\qquad f_3=\frac{4\pi}{q^2}e^{-\sigma^2q^2},$$

where $E_1(z)=\int_z^\infty e^{-u}du/u$. The energy is $-(2\pi)^{-d}\int f_d\,d^dq$. Near zero,

$$f_1=-\gamma_E-2\ln(\sigma|q|)+\dots,\quad f_2=\frac{2\pi}q-4\sqrt\pi\,\sigma+\dots,\quad f_3=\frac{4\pi}{q^2}-4\pi\sigma^2+\dots,$$

with Euler's constant $\gamma_E$. The omitted terms are even polynomials and contribute no power.

The constant for $\ln|q|$ follows from $\prod_{n=1}^{N-1}2\sin(\pi n/N)=N$. With $h=1/N$, the punctured sum of $\ln|2\sin\pi q|$ over one period is $h\ln N=-h\ln h$, and its limit shows that the integral is zero. Near the origin this function is $\ln2\pi+\ln|q|$ plus even polynomials. Its constant contributes $-h\ln2\pi$, so $\ln|q|$ contributes $h(\ln2\pi-\ln h)$.

Let $a$ be the lattice constant, $N_1$ the number of mesh points per axis, $\Lambda=aN_1$ and $h=2\pi/\Lambda$. Multiplying by $-(2\pi)^{-d}$ gives the energy errors

$$\delta_1=\frac{2\ln(\Lambda/\sigma)-\gamma_E}{\Lambda},\quad
\delta_2=-\frac{Z_2}{\Lambda}-\frac{4\sqrt\pi\,\sigma}{\Lambda^2},\quad
\delta_3=-\frac{Z_3}{\pi\Lambda}-\frac{4\pi\sigma^2}{\Lambda^3}.$$

For $a=6$ bohr, $\sigma=1$ bohr and $N_1=16$, $\Lambda=96$ bohr. The formulas give 0.08908, 0.03986 and 0.02954 hartree, and the direct mesh sums agree to all these digits. The common limit is $-0.56419$ hartree. At equal $\Lambda$ the chain is worst, because of its logarithm.

## An insulator with a band structure

For a closed-shell insulator, expand the products of occupied Bloch orbitals in plane waves. The exchange energy per cell is

$$E_x=-\int\frac{d^3Q}{(2\pi)^3}\frac{4\pi P(Q)}{Q^2},\quad
P(Q)=\Big\langle\sum_{ij}^{\rm occ}\big|\langle\psi_{ik}|e^{-iQ\cdot r}|\psi_{j,k+Q}\rangle\big|^2\Big\rangle_k .$$

The gap makes the occupied projector smooth in $k$, so by (2) the $k$ average on the mesh adds no power-law error. In a metal the Fermi surface destroys this smoothness, and the result does not apply.

The model has two sites per cubic cell, at the corner and the centre, with Gaussian charges as above. Densities from products of orbitals on different sites are neglected. The Hamiltonian has diagonal elements $\pm\Delta$ and off-diagonal element

$$\varepsilon_k=-8t\cos\frac{k_xa}2\cos\frac{k_ya}2\cos\frac{k_za}2,$$

with $\Delta=0.2$ hartree, $t=0.025$ hartree, $a=6$ bohr and $\sigma=1$ bohr. The lower band is doubly occupied, and exchange is evaluated once with these orbitals. Let $p_r$ be the squared density-matrix elements between sites separated by $r$, summed per cell. Then

$$P(Q)=e^{-\sigma^2Q^2}\sum_rp_r\cos(Q\cdot r),\qquad\sum_rp_r=1 .$$

By cubic symmetry the quadratic term of the sum is $-sQ^2$, with $s=\frac12\sum_rp_rx^2$. For the quartic term put $m_4=\sum p_rx^4$, $m_{22}=\sum p_rx^2y^2$ and $S_4=\sum_iQ_i^4$. Then

$$\frac1{24}\sum_rp_r(Q\cdot r)^4=\frac{m_4S_4+3m_{22}(Q^4-S_4)}{24}=\beta S_4+\frac{m_{22}}8Q^4,\quad\beta=\frac{m_4-3m_{22}}{24}.$$

After division by $Q^2$, every isotropic quartic term becomes a polynomial and drops out. Since $S_4=K_4+\frac35Q^4$, the anisotropic one contributes $\beta Z_4$. With the prefactor $-4\pi/(2\pi)^3=-1/(2\pi^2)$,

$$E_x(N_1)-E_x=-\frac1{2\pi^2}\left[Z_3h+(\sigma^2+s)h^3+\beta Z_4h^5+\dots\right]. \tag{8}$$

The density matrix, obtained by Fourier transformation on a $32^3$ mesh, gives $s=0.2278$ bohr² and $\beta=-0.2846$ bohr⁴. The reference energy is a real-space sum of $-p_r\operatorname{erf}(r/2\sigma)/r$, equal to $-0.546345$ hartree. At $N_1=24$, $h=2\pi/144=0.04363$ bohr⁻¹, and the three terms of (8) are

$$\frac{8.9136\,h}{2\pi^2}=1.970\times10^{-2},\quad-\frac{1.2278\,h^3}{2\pi^2}=-5.17\times10^{-6},\quad\frac{0.1284\,h^5}{2\pi^2}=1.03\times10^{-9}$$

hartree. The raw mesh error is $1.970\times10^{-2}$ hartree. Removing the terms one at a time leaves $-5.17\times10^{-6}$, $1.03\times10^{-9}$ and $-6\times10^{-13}$ hartree. Between $N_1=16$ and 24 the first three errors scale as $N_k$ to the powers $-0.333$, $-1.000$ and $-1.666$. The first correction is the Madelung correction: it amounts to assigning the value $-4\pi Z_3/h^2$ to the omitted point.

## Occupied and empty orbitals

Let $\tan\theta_k=\varepsilon_k/\Delta$. The lower and upper eigenvectors are $(-\sin\frac\theta2,\cos\frac\theta2)$ and $(\cos\frac\theta2,\sin\frac\theta2)$. In the exchange energy of one orbital at $k$, its overlap with the occupied band at $k+Q$ replaces the $k$ average. With $\delta=\theta_{k+Q}-\theta_k$, the squared overlap is $\cos^2(\delta/2)$ for the occupied orbital and $\sin^2(\delta/2)$ for the empty one. The latter starts as $(Q\cdot\nabla\theta)^2/4$ and cancels the Coulomb singularity down to degree zero. By (7), with $\mu=|\nabla\theta|^2/12$,

$$\delta_{\rm empty}\simeq\frac{\mu h^3}{2\pi^2},\qquad
\delta_{\rm occ}\simeq-\frac{Z_3h+(\sigma^2+\mu)h^3}{2\pi^2}.$$

The next terms, of degree one, are odd and vanish. Where $\nabla\theta=0$, as at the zone centre of this model, $\mu$ vanishes too, and the error of the empty orbital falls faster than $N_k^{-1}$.

At $k=(\pi/2a)(1,1,1)$, $\varepsilon=-0.0707$ hartree and each component of $\nabla\varepsilon$ is 0.2121 hartree bohr. Hence

$$\partial_x\theta=\frac{\Delta\,\partial_x\varepsilon}{\Delta^2+\varepsilon^2}=\frac{0.2\times0.2121}{0.045}=0.943\ \text{bohr},\qquad\mu=\frac{3(0.943)^2}{12}=0.222\ \text{bohr}^2 .$$

For $N_1=24$ the formula gives $\delta_{\rm empty}=9.35\times10^{-7}$ hartree, against $9.29\times10^{-7}$ from the mesh sum. The occupied error is $1.970\times10^{-2}$ hartree by both. This resolves the opening contrast: the powers are $N_k^{-1}$ and $N_k^{-1/3}$. The exchange contribution to the separation of the two levels inherits the slow power and is too small by 0.0197 hartree, or 0.536 eV.

## Exchange cases

| Quantity | Leading term | Error |
|---|---|---|
| Crystal, bare Coulomb | degree $-2$ | $N_k^{-1/3}$ |
| Same, Madelung-corrected | degree 0 | $N_k^{-1}$ |
| Cubic, also without $h^3$ term | degree 2, anisotropic | $N_k^{-5/3}$ |
| Sheet, bare Coulomb | degree $-1$ | $N_k^{-1/2}$ |
| Chain, bare Coulomb | $\ln\lvert q\rvert$ | $N_k^{-1}\ln N_k$ |
| Crystal, empty orbital, $\nabla\theta_k\neq0$ | degree 0 | $N_k^{-1}$ |
| Screened, $Q=0$ omitted | constant | $N_k^{-1}$ |
| Screened, $Q=0$ kept | smooth | beyond any power |

The table applies to insulators, with exchange evaluated from fixed orbitals on a mesh containing $Q=0$. Its last two rows refer to the kernel $4\pi(1-e^{-Q^2/4\omega^2})/Q^2$, which is smooth and equals $\pi/\omega^2$ at $Q=0$. For $\omega=0.11$ bohr⁻¹ and $N_1=16$ in the two-site crystal, omitting that value costs

$$\frac{h^3}{(2\pi)^3}\frac{\pi}{\omega^2}=\frac{259.6}{96^3}=2.93\times10^{-4}\ \text{hartree}.$$

With the value kept, the error is below $10^{-9}$ hartree. Here the slow convergence comes from the treatment of one mesh point, whereas for the bare interaction no finite limiting value exists to put there.
